# Why Optical Phonons Store Heat in a Nanoscale Hot Spot: a program that tests the result

```python
# Result under test: in a uniformly heated sphere (radius a, net power density Q)
# optical phonons of group speed v and decay time tau store, at the centre,
#     u = Q * tau_s,   tau_s = tau * (1 - exp(-a/(v*tau))),
# so energy piles up only if BOTH decay and flight out of the sphere are slow.
# Other symbols: ell = v*tau (optical flight length), g = density of pumped modes,
# N = mode occupation, tau_e = electron energy-loss time, v_d = electron drift speed,
# C_a, v_s, mfp = heat capacity, speed and mean free path of grey acoustic phonons,
# kappa = C_a*v_s*mfp/3. SI units inside; converted when printed.
import numpy as np
from scipy.constants import k as kB, e as qe
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# ---------- inputs: round values, rough regime of a silicon transistor drain ----------
power, a = 30e-6, 20e-9
v, tau = 1000.0, 5e-12
quantum = 0.060 * qe
T0 = 300.0
cells, share = 25e27, 0.05
tau_e, v_d = 0.2e-12, 1e5
C_a, v_s, mfp = 1.0e6, 6000.0, 50e-9
T_use = 360.0
tau_short = 1e-12


def storage_time(radius, speed, life):
    return life * (1 - np.exp(-radius / (speed * life)))


def escape_fraction(y):
    return 3 * (2*y**2 - 1 + (1 + 2*y) * np.exp(-2*y)) / (8 * y**3)


def bose(energy, temp):
    return 1 / np.expm1(energy / (kB * temp))


def mode_temperature(occupation):
    return quantum / (kB * np.log1p(1 / occupation))


# ---------- forward Monte Carlo of optical phonon flights ----------
def fly(radius, speed, life, n=4_000_000):
    """Centre storage time, escape fraction, mean storage time, impulse response."""
    r = radius * rng.random(n) ** (1/3)
    mu = 2 * rng.random(n) - 1
    path = speed * life * rng.exponential(size=n)
    exit_path = -r*mu + np.sqrt(radius**2 - r**2 * (1 - mu**2))
    escaped = np.mean(path > exit_path)
    mean_time = np.mean(np.minimum(path, exit_path)) / speed
    core = 0.2 * radius
    disc = core**2 - r**2 * (1 - mu**2)
    half = np.sqrt(np.maximum(disc, 0))
    start = np.clip(-r*mu - half, 0, path)
    stop = np.clip(-r*mu + half, 0, path)
    core_time = np.mean(stop - start) / speed * (radius / core)**3
    response = []
    for fraction in (0.5, 1.3):
        d = fraction * radius
        inside = r**2 + 2*r*mu*d + d**2 < core**2
        response.append(np.mean(inside & (path > d)) * (radius / core)**3)
    return core_time, escaped, mean_time, response


for speed in (v, v_s):
    core_time, escaped, mean_time, response = fly(a, speed, tau)
    y_case = a / (speed * tau)
    # finite core size shifts the centre value by up to about one percent
    assert abs(core_time / storage_time(a, speed, tau) - 1) < 0.025
    assert abs(escaped - escape_fraction(y_case)) < 0.002
    assert abs(mean_time / (tau * (1 - escape_fraction(y_case))) - 1) < 0.005
    # sampling noise of the small core dominates here
    assert abs(response[0] / np.exp(-0.5 * y_case) - 1) < 0.07
    assert response[1] == 0
    if speed == v:
        mc_centre, mc_escape = core_time, escaped

# ---------- which exit controls the storage time ----------
y = a / (v * tau)
control_v = y / np.expm1(y)
h = 1e-4
slope_v = (np.log(storage_time(a, v*(1+h), tau))
           - np.log(storage_time(a, v*(1-h), tau))) / (2*h)
slope_tau = (np.log(storage_time(a, v, tau*(1+h)))
             - np.log(storage_time(a, v, tau*(1-h)))) / (2*h)
assert abs(slope_v + control_v) < 1e-6
assert abs(slope_tau - (1 - control_v)) < 1e-6

# ---------- decay into two thermal phonons: balance point is the Bose value ----------
for split in (0.5, 0.3):
    n1, n2 = bose(split*quantum, T0), bose((1-split)*quantum, T0)
    balance = brentq(lambda N: N*(1+n1)*(1+n2) - (N+1)*n1*n2, 0, 10)
    assert abs(balance / bose(quantum, T0) - 1) < 1e-9
tau_use = tau * (1 + 2*bose(quantum/2, T0)) / (1 + 2*bose(quantum/2, T_use))

# ---------- role of fast pumping: pulse peak and spatial dilution ----------
s = tau_e / tau
peak = s ** (s / (1 - s))
peak_time = np.log(1/s) * tau * tau_e / (tau - tau_e)
assert peak_time < a / v
times = np.linspace(0, 3, 6001)
rates = solve_ivp(lambda t, w: [-w[0]*1e-12/tau_e,
                                w[0]*1e-12/tau_e - w[1]*1e-12/tau],
                  (0, 3), [1, 0], t_eval=times, rtol=1e-9, atol=1e-11)
assert abs(rates.y[1].max() - peak) < 1e-5
assert abs(times[rates.y[1].argmax()]*1e-12 - peak_time) < 2e-15


def peak_line_density(loss_time, n=2_000_000):
    """Peak optical energy per length, per unit total stored energy."""
    emitted = v_d * loss_time * rng.exponential(size=n)
    moved = (2*rng.random(n) - 1) * v * tau * rng.exponential(size=n)
    counts, edges = np.histogram(emitted + moved, np.arange(-40, 201, 2)*1e-9)
    return counts.max() / n / (edges[1] - edges[0])


fast, slow = peak_line_density(tau_e), peak_line_density(2*tau_e)
dilution = slow / fast
assert fast * v_d * tau_e < 1 and slow * v_d * 2*tau_e < 1
assert 0.5 < dilution < 0.7

# ---------- stored energy, occupation, mode temperature ----------
Q = power / (4*np.pi*a**3/3)
tau_s = storage_time(a, v, tau)
u = Q * tau_s
g = share * 3 * cells
N0 = bose(quantum, T0)
dN = u / (g * quantum)
T_mode = mode_temperature(N0 + dN)
levels = np.arange(400)
weights = np.exp(-levels * quantum / (kB * T_mode))
assert abs((levels*weights).sum() / weights.sum() - N0 - dN) < 1e-10


def mode_rise(storage, mode_density=g):
    return mode_temperature(N0 + Q*storage/(mode_density*quantum)) - T0


# ---------- acoustic temperature rise at the centre, grey kinetic theory ----------
kappa = C_a * v_s * mfp / 3
x = (np.arange(200_000) + 0.5) * 0.01


def acoustic_rise(radius, density):
    def flight(q):
        return np.arctan(q) / q
    acoustic = flight(x * mfp / radius)
    optical = flight(x * v * tau / radius)
    shape = (np.sin(x) - x*np.cos(x)) / x
    total = np.sum(shape * optical * acoustic / (1 - acoustic)) * 0.01
    return 2 * density * mfp / (np.pi * C_a * v_s) * total


def directions(n):
    vec = rng.normal(size=(n, 3))
    return vec / np.linalg.norm(vec, axis=1)[:, None]


# reversed walk from the centre: time during which its optical origin is in the sphere
walkers = 150_000
position = np.zeros((walkers, 3))
time_in = 0.0
for _ in range(30):
    step = mfp * rng.exponential(size=walkers)
    heading = directions(walkers)
    point = position + heading * (step * rng.random(walkers))[:, None]
    origin = point + directions(walkers) * (
        v * tau * rng.exponential(size=walkers))[:, None]
    time_in += np.mean(step * (np.sum(origin**2, axis=1) < a**2)) / v_s
    position += heading * step[:, None]
# time still to come after the last step, from diffusion at large distance
distance = np.maximum(np.linalg.norm(position, axis=1), a)
time_in += np.mean(a**3 / (3 * (v_s*mfp/3) * distance))
rise_walk = Q * time_in / C_a
rise_kinetic = acoustic_rise(a, Q)
rise_fourier = Q * a**2 / (2*kappa)
assert abs(rise_kinetic / rise_walk - 1) < 0.03
assert rise_fourier < rise_kinetic < rise_fourier + Q*a/(C_a*v_s)

# ---------- size above which ordinary conduction dominates, for small rises ----------
dT = 0.01
C_p = g * quantum * (bose(quantum, T0+dT) - bose(quantum, T0-dT)) / (2*dT)


def excess(radius):
    return (storage_time(radius, v, tau)/C_p - acoustic_rise(radius, 1.0)) * 1e16


crossover = brentq(excess, 20e-9, 1000e-9)
crossover_simple = np.sqrt(2*kappa*tau/C_p)
assert excess(crossover/2) > 0 > excess(2*crossover)
assert abs(crossover_simple/crossover - 1) < 0.2

reabsorption = Q * tau / (g * quantum)
ts_sound = storage_time(a, v_s, tau)
ts_short = storage_time(a, v, tau_short)
ts_use = storage_time(a, v, tau_use)
N_use = bose(quantum, T_use) + Q*ts_use/(g*quantum)

print(f"Input power: {power*1e6:.0f} uW; sphere radius: {a*1e9:.0f} nm")
print(f"Optical phonon energy: {quantum/qe*1e3:.0f} meV; base: {T0:.0f} K")
print(f"Optical group speed: {v:.0f} m/s; decay time: {tau*1e12:.1f} ps")
print(f"Primitive cells: {cells*1e-27:.0f} per nm3; pumped share: {share:.2f}")
print(f"Electron loss time: {tau_e*1e12:.1f} ps; drift: {v_d*100:.1e} cm/s")
print(f"Acoustic heat capacity: {C_a*1e-6:.1f} J/(cm3 K)")
print(f"Acoustic speed: {v_s:.0f} m/s; mean free path: {mfp*1e9:.0f} nm")
print(f"Thermal conductivity: {kappa:.0f} W/(m K)")
print(f"Power density Q: {Q*1e-18:.3f} W/um3")
print(f"Optical flight length: {v*tau*1e9:.1f} nm; ratio y: {y:.2f}")
print(f"Flight time from centre to edge: {a/v*1e12:.1f} ps")
print(f"Storage time, formula: {tau_s*1e12:.3f} ps")
print(f"Storage time, Monte Carlo: {mc_centre*1e12:.2f} ps")
print(f"Control share of group speed: {control_v:.3f}")
print(f"Control share of decay time: {1-control_v:.3f}")
print(f"Escape fraction, formula: {escape_fraction(y):.4f}")
print(f"Escape fraction, Monte Carlo: {mc_escape:.4f}")
print(f"Volume-mean storage time: {tau*(1-escape_fraction(y))*1e12:.2f} ps")
print(f"Total stored optical energy P*tau: {power*tau/qe:.0f} eV")
print(f"Centre excess energy density: {u/qe*1e-27:.4f} eV/nm3")
print(f"Density of pumped modes: {g*1e-27:.2f} per nm3")
print(f"Equilibrium occupation: {N0:.4f}; excess: {dN:.4f}")
print(f"Pumped-mode temperature: {T_mode:.0f} K; rise: {T_mode-T0:.0f} K")
print(f"Sound-like group speed: storage {ts_sound*1e12:.2f} ps, "
      f"rise {mode_rise(ts_sound):.0f} K")
print(f"Decay time {tau_short*1e12:.0f} ps: storage {ts_short*1e12:.2f} ps, "
      f"rise {mode_rise(ts_short):.0f} K")
print(f"All optical modes sharing: rise {mode_rise(tau_s, 3*cells):.1f} K")
print(f"Peak stored fraction after short pulse: {peak:.3f}")
print(f"Time of that peak: {peak_time*1e12:.2f} ps")
print(f"Electron drift length during energy loss: {v_d*tau_e*1e9:.0f} nm")
print(f"Peak density ratio if electron loss time doubles: {dilution:.2f}")
print(f"Acoustic rise, Fourier: {rise_fourier:.2f} K")
print(f"Acoustic rise, grey kinetic integral: {rise_kinetic:.2f} K")
print(f"Acoustic rise, random walk: {rise_walk:.2f} K")
print(f"Pumped-mode heat capacity: {C_p*1e-6:.4f} J/(cm3 K)")
print(f"Crossover radius for small rises, kinetic: {crossover*1e9:.0f} nm")
print(f"Crossover radius for small rises, simple formula: {crossover_simple*1e9:.0f} nm")
print(f"Decay time at {T_use:.0f} K base: {tau_use*1e12:.2f} ps")
print(f"Mode rise at {T_use:.0f} K base: {mode_temperature(N_use)-T_use:.0f} K")
print(f"Electron reabsorptions per decay, lower bound (hot-electron limit): {reabsorption:.2f}")
print("success")
```

Running it gives:

```
Input power: 30 uW; sphere radius: 20 nm
Optical phonon energy: 60 meV; base: 300 K
Optical group speed: 1000 m/s; decay time: 5.0 ps
Primitive cells: 25 per nm3; pumped share: 0.05
Electron loss time: 0.2 ps; drift: 1.0e+07 cm/s
Acoustic heat capacity: 1.0 J/(cm3 K)
Acoustic speed: 6000 m/s; mean free path: 50 nm
Thermal conductivity: 100 W/(m K)
Power density Q: 0.895 W/um3
Optical flight length: 5.0 nm; ratio y: 4.00
Flight time from centre to edge: 20.0 ps
Storage time, formula: 4.908 ps
Storage time, Monte Carlo: 4.95 ps
Control share of group speed: 0.075
Control share of decay time: 0.925
Escape fraction, formula: 0.1817
Escape fraction, Monte Carlo: 0.1820
Volume-mean storage time: 4.09 ps
Total stored optical energy P*tau: 936 eV
Centre excess energy density: 0.0274 eV/nm3
Density of pumped modes: 3.75 per nm3
Equilibrium occupation: 0.1089; excess: 0.1219
Pumped-mode temperature: 416 K; rise: 116 K
Sound-like group speed: storage 2.43 ps, rise 60 K
Decay time 1 ps: storage 1.00 ps, rise 26 K
All optical modes sharing: rise 6.5 K
Peak stored fraction after short pulse: 0.874
Time of that peak: 0.67 ps
Electron drift length during energy loss: 20 nm
Peak density ratio if electron loss time doubles: 0.56
Acoustic rise, Fourier: 1.79 K
Acoustic rise, grey kinetic integral: 3.90 K
Acoustic rise, random walk: 3.91 K
Pumped-mode heat capacity: 0.0337 J/(cm3 K)
Crossover radius for small rises, kinetic: 169 nm
Crossover radius for small rises, simple formula: 172 nm
Decay time at 360 K base: 4.29 ps
Mode rise at 360 K base: 94 K
Electron reabsorptions per decay, lower bound (hot-electron limit): 0.12
success
```
